# Ionized-impurity mobility in the limit of rapid electron-electron collisions: test program

```python
# RESULT UNDER TEST: for a nondegenerate parabolic band with impurity lifetime
# tau = tau_1 * x**1.5 (x = energy/kT), infinitely rapid momentum-conserving
# electron-electron (e-e) collisions multiply the mobility by 3*pi/32.
# Symbols: w = x**-1.5 is the impurity rate in units of 1/tau_1;
# <F> = integral x**1.5 exp(-x) F dx / Gamma(5/2); mobility unit e*tau_1/m;
# r = electron density / ionized impurity density, the strength of Coulomb e-e
# collisions; lam = strength of a model e-e operator C g = g - <g>.
# Velocities are in units of sqrt(2kT/m), so x = v**2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import (gamma, gammaincc, eval_genlaguerre, roots_laguerre,
                           roots_genlaguerre, roots_legendre)

G52 = gamma(2.5)
factor = 3 * np.pi / 32


def average(func, breaks=(1.0, 10.0)):
    """Transport average <func> by piecewise quadrature."""
    edges = [1e-10] + sorted(breaks) + [70.0]
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        total += quad(lambda x: x**1.5 * np.exp(-x) * func(x), low, high,
                      epsabs=1e-11, epsrel=1e-9, limit=300)[0]
    return total / G52


# ---- the two limits by quadrature, and the law for a general power ----
mob_free = average(lambda x: x**1.5)
mob_rapid = 1 / average(lambda x: x**-1.5)
assert abs(mob_free - 8 / np.sqrt(np.pi)) < 1e-7
assert abs(mob_rapid - 3 * np.sqrt(np.pi) / 4) < 1e-7
assert abs(mob_rapid / mob_free - factor) < 1e-7


def power_factor(s):
    return G52**2 / (gamma(2.5 + s) * gamma(2.5 - s))


for s in (-0.5, 0.5, 1.0, 1.5):
    numeric = 1 / (average(lambda x: x**s) * average(lambda x: x**-s))
    assert abs(numeric - power_factor(s)) < 1e-6

# ---- impurity drag on a really displaced Maxwellian ----
drift = 0.05
node, weight = roots_legendre(80)
speed, speed_w = 4 * (node + 1), 4 * weight
cosine, cosine_w = roots_legendre(24)
vv, cc = np.meshgrid(speed, cosine, indexing="ij")
shifted = np.pi**-1.5 * np.exp(-(vv**2 - 2 * vv * drift * cc + drift**2))
drag = 2 * np.pi * np.einsum("i,j,ij->", speed_w, cosine_w,
                             vv**2 * (vv * cc) * vv**-3 * shifted) / drift
# the tolerance covers the term of relative order drift**2
assert abs(drag * mob_rapid - 1) < 2 * drift**2

# ---- solvable model operator: closed form against a direct linear solve ----


def model_mobility(lam):
    def integral(power):
        def integrand(t):
            x = np.exp(t)
            return x**(power + 1) * np.exp(-x) / (1 + lam * x**1.5)
        return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-10, limit=300)[0]
                   for a, b in ((-30, -12), (-12, -5), (-5, 0), (0, 4.2)))
    return integral(3.0) / integral(1.5)


log_x = np.linspace(-14, 4.2, 700)
grid = np.exp(log_x)
grid_w = grid**2.5 * np.exp(-grid) * (log_x[1] - log_x[0]) / G52
for lam in (0.3, 5.0):
    operator = np.diag(grid**-1.5 + lam) - lam * np.outer(np.ones(700), grid_w)
    solution = np.linalg.solve(operator, np.ones(700))
    assert abs(grid_w @ solution / model_mobility(lam) - 1) < 1e-5
slow_coefficient = (2 * np.pi / 3) / np.sin(2 * np.pi / 3)
big = 1e6
excess = (model_mobility(big) / mob_rapid - 1) * big**(2 / 3)
# next term is smaller by about 1.8 * big**(-1/3), just under two percent
assert abs(excess / slow_coefficient - 1) < 0.02

# ---- Coulomb e-e collisions in a Laguerre basis ----


def basis(size, x):
    """Orthonormal polynomials and their derivatives with respect to x."""
    values, slopes = [], []
    for n in range(size):
        norm = np.sqrt(gamma(n + 1) * G52 / gamma(n + 2.5))
        values.append(norm * eval_genlaguerre(n, 1.5, x))
        slopes.append(-norm * eval_genlaguerre(n - 1, 2.5, x) if n
                      else np.zeros_like(x))
    return np.array(values), np.array(slopes)


def collision_matrices(size):
    x, wx = roots_laguerre(size + 2)
    p, _ = basis(size, x)
    impurity = (p * wx) @ p.T / G52
    # relative (u) and centre-of-mass (V) velocities; u points along z
    s, ws = roots_laguerre(size + 3)
    t, wt = roots_genlaguerre(size + 3, 0.5)
    c, wc = roots_legendre(size + 3)
    ss, tt, cosv = [a.ravel() for a in np.meshgrid(s, t, c, indexing="ij")]
    weights = np.einsum("i,j,k->ijk", ws, wt, wc).ravel() * np.sqrt(2) / np.pi
    u, cm = np.sqrt(ss), np.sqrt(tt)
    vx = cm * np.sqrt(1 - cosv**2) / np.sqrt(2)
    vz1, vz2 = (cm * cosv + u) / np.sqrt(2), (cm * cosv - u) / np.sqrt(2)
    g1, h1 = basis(size, vx**2 + vz1**2)
    g2, h2 = basis(size, vx**2 + vz2**2)
    d_yy = g1 - g2
    d_xx = d_yy + 2 * vx**2 * (h1 - h2)
    d_zx = 2 * vx * (vz1 * h1 - vz2 * h2)
    electron = sum((d * weights) @ d.T for d in (d_xx, d_yy, d_zx)) / 6
    return impurity, electron


imp_small, ee_small = collision_matrices(8)
imp_mat, ee_mat = collision_matrices(14)


def coulomb_mobility(r, imp=imp_mat, ee=ee_mat):
    return np.linalg.inv(imp + r * ee)[0, 0]


# explicit small-angle binary collisions, Rutherford law with reduced mass 1/2
rng = np.random.default_rng(7)
samples, angle = 600000, 1e-3
v1 = rng.normal(scale=np.sqrt(0.5), size=(samples, 3))
v2 = rng.normal(scale=np.sqrt(0.5), size=(samples, 3))
rel, centre = v1 - v2, (v1 + v2) / 2
rel_len = np.linalg.norm(rel, axis=1)[:, None]
perp = np.cross(rel, rng.normal(size=(samples, 3)))
perp /= np.linalg.norm(perp, axis=1)[:, None]
rel_new = rel * np.cos(angle) + rel_len * np.sin(angle) * perp
binary_elements = []
for n in (1, 2):
    def flux(v):
        return v * basis(3, np.sum(v**2, axis=1))[0][n][:, None]
    change = (flux(centre + rel_new / 2) + flux(centre - rel_new / 2)
              - flux(v1) - flux(v2))
    # pair rate times angle squared is 8/rel**3; 1/4 from symmetry; 2/3 from norm
    element = np.mean(np.sum(change**2, axis=1) / angle**2
                      * (8 / rel_len[:, 0]**3) / 4 * 2 / 3)
    binary_elements.append(element)
    # statistical error of the sampling is below about one percent
    assert abs(element / ee_mat[n, n] - 1) < 0.04

spectrum = np.linalg.eigvalsh(ee_mat)
assert abs(spectrum[0]) < 1e-8 and spectrum[1] > 1e-2  # one null vector only
assert abs(coulomb_mobility(0) / mob_free - 1) < 1e-4
r_values = [0.1, 0.5, 1, 3, 10, 100]
ratios = [coulomb_mobility(r) / mob_free for r in r_values]
assert all(a > b for a, b in zip([1.0] + ratios[:-1], ratios))
assert ratios[-1] > factor
assert abs(coulomb_mobility(1e5) / mob_free - factor) < 1e-4
basis_shift = (coulomb_mobility(1) - coulomb_mobility(1, imp_small, ee_small)) / mob_free
assert abs(basis_shift) < 1e-3

# ---- worked example: rough parameters typical of n-type GaAs at 77 K ----
temperature, density = 77.0, 5e21            # K, m^-3
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_mev, deformation_ev, elastic, gap_ev = 36.0, 8.0, 1.4e11, 1.5
e, hbar = const.e, const.hbar
mass, eps = mass_ratio * const.m_e, eps_static * const.epsilon_0
kT = const.k * temperature
debye = np.sqrt(eps * kT / (e**2 * density))


def coulomb_log(x):
    b = 8 * mass * x * kT * debye**2 / hbar**2
    return np.log1p(b) - b / (1 + b)


def impurity_rate(x, log_value):
    return (density * e**4 * log_value
            / (16 * np.sqrt(2) * np.pi * eps**2 * np.sqrt(mass) * (x * kT)**1.5))


# Born cross-section of the screened Coulomb centre integrated over angle
k3 = np.sqrt(2 * mass * 3 * kT) / hbar
strength = 2 * mass * e**2 / (4 * np.pi * eps * hbar**2)
# variable y = 1 - cos(angle); momentum transfer squared is 2 k^2 y
reduced = quad(lambda y: y / (2 * y + 1 / (k3 * debye)**2)**2, 0, 2,
               epsabs=0, epsrel=1e-10, limit=300)[0]
born_rate = (density * hbar * k3 / mass * 2 * np.pi * strength**2
             * reduced / k3**4)
log_ref = coulomb_log(3.0)
assert abs(born_rate / impurity_rate(3.0, log_ref) - 1) < 1e-7

rate_1 = impurity_rate(1.0, log_ref)
unit = e / (mass * rate_1) * 1e4             # cm^2/Vs
mu_free, mu_rapid = unit * mob_free, unit * mob_rapid
mu_coulomb = unit * coulomb_mobility(1)

# energy-dependent logarithm
log_free = average(lambda x: x**1.5 * log_ref / coulomb_log(x))
log_rapid = 1 / average(lambda x: x**-1.5 * coulomb_log(x) / log_ref)

# degeneracy: the weight exp(-x) becomes minus the slope of the Fermi function


def fermi_factor(eta):
    def moment(p):
        top = max(eta, 0) + 50
        middle = max(eta, 1.0)
        return sum(quad(lambda x: x**p / (4 * np.cosh((x - eta) / 2)**2), a, b,
                        epsabs=0, epsrel=1e-9, limit=300)[0]
                   for a, b in ((0, middle), (middle, top)))
    return moment(1.5)**2 / (moment(3.0) * moment(0.0))


assert abs(fermi_factor(-12.0) - factor) < 1e-4
assert fermi_factor(60.0) > 0.98
band_density = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5


def filling(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]


eta = brentq(lambda z: filling(z) - density / band_density, -15, 5)
degenerate = fermi_factor(eta)

# phonons: acoustic rate, and polar-optical out-scattering as rough relaxation
quantum = phonon_mev * 1e-3 * e
threshold = quantum / kT
omega = quantum / hbar
occupation = 1 / np.expm1(threshold)
polar = (e**2 / (4 * np.pi * const.epsilon_0 * hbar)
         * np.sqrt(mass / (2 * quantum)) * (1 / eps_high - 1 / eps_static))


def acoustic_rate(x):
    return (np.sqrt(2) * (deformation_ev * e)**2 * mass**1.5 * kT
            * np.sqrt(x * kT) / (np.pi * hbar**4 * elastic))


def optical_rate(x):
    z = x / threshold
    total = occupation * np.arcsinh(np.sqrt(z))
    if z > 1:
        total += (occupation + 1) * np.arcsinh(np.sqrt(z - 1))
    return 2 * polar * omega * total / np.sqrt(z)


def total_rate(x):
    return x**-1.5 + (acoustic_rate(x) + optical_rate(x)) / rate_1


cuts = (1.0, threshold, 12.0)
all_free = average(lambda x: 1 / total_rate(x), cuts)
all_rapid = 1 / average(total_rate, cuts)
assert all_free >= all_rapid
donor_mev = (const.physical_constants["Rydberg constant times hc in eV"][0]
             * mass_ratio / eps_static**2 * 1e3)
neutral = 2 * density**2 / band_density * np.exp(donor_mev * 1e-3 * e / kT)
thermal_speed = np.sqrt(2 * kT / mass)
field = 0.1 * thermal_speed * 100 / mu_free
bohr_nm = 4 * np.pi * eps * hbar**2 / (mass * e**2) * 1e9

print(f"mobility without e-e collisions (e tau_1/m): {mob_free:.5f}")
print(f"mobility, rapid e-e limit (e tau_1/m): {mob_rapid:.5f}")
print(f"ratio by quadrature: {mob_rapid / mob_free:.6f}; 3 pi/32: {factor:.6f}")
print(f"ratio for lifetime power -1/2: {power_factor(-0.5):.4f}")
print(f"drag/drift at drift {drift} thermal speeds (1/tau_1): {drag:.5f}")
print(f"zero-drift value <w> (1/tau_1): {1 / mob_rapid:.5f}")
for lam in (1.0, 100.0, 1e4):
    print(f"model operator, lam={lam:g}: mobility ratio {model_mobility(lam) / mob_free:.4f}")
print(f"slow-approach coefficient: formula {slow_coefficient:.4f}, at lam=1e6 {excess:.4f}")
for n in (1, 2):
    print(f"e-e matrix element {n},{n} (1/tau_1): quadrature {ee_mat[n, n]:.4f}, "
          f"binary collisions {binary_elements[n - 1]:.4f}")
for r, value in zip(r_values, ratios):
    print(f"Coulomb e-e, n/N_I={r:g}: mobility ratio {value:.4f}")
print(f"shift of ratio at n/N_I=1, basis 8 to 14: {basis_shift:.1e}")
print(f"example: T={temperature:g} K, n=N_I={density * 1e-6:.1e} cm^-3")
print(f"mass {mass_ratio} m_e, static permittivity {eps_static}, high-frequency {eps_high}")
print(f"optical phonon {phonon_mev:g} meV, deformation potential {deformation_ev:g} eV")
print(f"elastic constant {elastic * 1e-9:g} GPa, gap {gap_ev} eV")
print(f"kT: {kT / e * 1e3:.3f} meV; Debye length: {debye * 1e9:.2f} nm")
print(f"Coulomb logarithm at 3kT: {log_ref:.3f}; its inverse: {1 / log_ref:.3f}")
print(f"tau_1, lifetime at kT with that logarithm: {1e12 / rate_1:.4f} ps")
print(f"mobility without e-e collisions: {mu_free:.0f} cm^2/Vs")
print(f"mobility with Coulomb e-e, n=N_I: {mu_coulomb:.0f} cm^2/Vs")
print(f"mobility, rapid e-e limit: {mu_rapid:.0f} cm^2/Vs = {mu_rapid * 1e-4:.3f} m^2/Vs")
print(f"energy-dependent log, no e-e: {unit * log_free:.0f} cm^2/Vs")
print(f"energy-dependent log, rapid limit: {unit * log_rapid:.0f} cm^2/Vs")
print(f"rapid/free ratio with energy-dependent log: {log_rapid / log_free:.4f}")
print(f"n/N_c: {density / band_density:.4f}; Fermi level/kT: {eta:.3f}")
print(f"rapid/free ratio with degeneracy: {degenerate:.4f}")
print(f"rates at 3kT (1/ps): impurity {impurity_rate(3, log_ref) * 1e-12:.4f}, "
      f"acoustic {acoustic_rate(3) * 1e-12:.4f}, optical {optical_rate(3) * 1e-12:.4f}")
print(f"share of free mobility above phonon threshold: {gammaincc(4, threshold):.4f}")
print(f"with phonons, no e-e: {unit * all_free:.0f} cm^2/Vs")
print(f"with phonons, rapid limit: {unit * all_rapid:.0f} cm^2/Vs")
print(f"rapid/free ratio with phonons: {all_rapid / all_free:.4f}")
print(f"nonparabolicity at 3kT: {(1 - mass_ratio)**2 * 3 * kT / e / gap_ev:.4f}")
print(f"Born parameter 1/(k a) at 3kT: {1 / (k3 * 1e-9 * bohr_nm):.3f}; a={bohr_nm:.2f} nm")
print(f"hydrogenic donor depth: {donor_mev:.2f} meV; neutral/ionized donors: {neutral / density:.3f}")
print(f"field for drift of 0.1 thermal speed, no e-e: {field:.1f} V/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
mobility without e-e collisions (e tau_1/m): 4.51352
mobility, rapid e-e limit (e tau_1/m): 1.32934
ratio by quadrature: 0.294524; 3 pi/32: 0.294524
ratio for lifetime power -1/2: 0.8836
drag/drift at drift 0.05 thermal speeds (1/tau_1): 0.75113
zero-drift value <w> (1/tau_1): 0.75225
model operator, lam=1: mobility ratio 0.5396
model operator, lam=100: mobility ratio 0.3186
model operator, lam=10000: mobility ratio 0.2959
slow-approach coefficient: formula 2.4184, at lam=1e6 2.3762
e-e matrix element 1,1 (1/tau_1): quadrature 0.4255, binary collisions 0.4262
e-e matrix element 2,2 (1/tau_1): quadrature 0.6839, binary collisions 0.6860
Coulomb e-e, n/N_I=0.1: mobility ratio 0.8875
Coulomb e-e, n/N_I=0.5: mobility ratio 0.6858
Coulomb e-e, n/N_I=1: mobility ratio 0.5819
Coulomb e-e, n/N_I=3: mobility ratio 0.4427
Coulomb e-e, n/N_I=10: mobility ratio 0.3518
Coulomb e-e, n/N_I=100: mobility ratio 0.3010
shift of ratio at n/N_I=1, basis 8 to 14: 4.0e-04
example: T=77 K, n=N_I=5.0e+15 cm^-3
mass 0.067 m_e, static permittivity 12.9, high-frequency 10.9
optical phonon 36 meV, deformation potential 8 eV
elastic constant 140 GPa, gap 1.5 eV
kT: 6.635 meV; Debye length: 30.76 nm
Coulomb logarithm at 3kT: 3.901; its inverse: 0.256
tau_1, lifetime at kT with that logarithm: 0.6178 ps
mobility without e-e collisions: 73204 cm^2/Vs
mobility with Coulomb e-e, n=N_I: 42595 cm^2/Vs
mobility, rapid e-e limit: 21560 cm^2/Vs = 2.156 m^2/Vs
energy-dependent log, no e-e: 71705 cm^2/Vs
energy-dependent log, rapid limit: 35313 cm^2/Vs
rapid/free ratio with energy-dependent log: 0.4925
n/N_c: 0.0884; Fermi level/kT: -2.395
rapid/free ratio with degeneracy: 0.3053
rates at 3kT (1/ps): impurity 0.3115, acoustic 0.0387, optical 0.0320
share of free mobility above phonon threshold: 0.2103
with phonons, no e-e: 46591 cm^2/Vs
with phonons, rapid limit: 18274 cm^2/Vs
rapid/free ratio with phonons: 0.3922
nonparabolicity at 3kT: 0.0116
Born parameter 1/(k a) at 3kT: 0.525; a=10.19 nm
hydrogenic donor depth: 5.48 meV; neutral/ionized donors: 0.403
field for drift of 0.1 thermal speed, no e-e: 25.5 V/cm
ALL CHECKS PASSED
```
